# The 3/2 law at a facet edge, applied to a crystallite on graphite

**Conventions.** A crystallite has a flat top facet parallel to its substrate. The facet passes into a rounded cap of height $z(x)$, with $x$ measured from the centre and slope $p=-dz/dx$. The cap consists of steps of height $h$, all descending outwards, so a slope $p>0$ means $\rho=p/h$ steps per unit length. The surface free energy $f(p)$ is counted per unit area of the facet plane, and $\gamma_0=f(0)$. An isolated step has free energy $\beta$ per unit length, fluctuations included, and $\beta$ is taken to be the same in all directions. Slopes are small, and $T$ is the temperature at which the shape equilibrates.

## Problem 1. What does it cost to confine one step?

A step runs along $y$ at position $X(y)$ between two walls a distance $L$ apart, which it may not touch. Find the free energy per unit length that the confinement adds.

**Solution.** A tilted step costs $\beta\sqrt{1+X'^2}\approx\beta+\tfrac12\beta X'^2$ per unit of $y$. Over a length $\ell$, a sideways displacement $u$ therefore has the normalised Gaussian weight

$$w(u)\propto\exp\left(-\frac{\beta u^2}{2k_BT\,\ell}\right),\qquad \langle u^2\rangle=\frac{k_BT\,\ell}{\beta}.$$

Averaging $\sin(\kappa X)$ over this Gaussian multiplies it by $\exp(-\kappa^2k_BT\ell/2\beta)$. A free energy $\varphi$ per length gives the factor $\exp(-\varphi\ell/k_BT)$, so

$$\varphi=\frac{(k_BT\kappa)^2}{2\beta}.$$

For $\ell\to0$ this is the spectrum of the operator $-\frac{(k_BT)^2}{2\beta}\frac{d^2}{dX^2}$. The weight must vanish at the walls, which selects $\kappa=m\pi/L$ with $m=1,2,\dots$ For a long step the slowest decay, $m=1$, dominates:

$$\varphi_1=\frac{(\pi k_BT)^2}{2\beta L^2}.$$

## Problem 2. Why does the surface free energy contain $p^3$?

Put $N$ steps between the walls. They may not touch or cross, and they have no other interaction. Find $f(p)$.

**Solution.** The operator is now the sum of $N$ single-step operators, and its eigenfunctions must vanish wherever two steps meet. The determinant of the $N$ lowest sine functions does so. With $\theta_i=\pi X_i/L$, each $\sin m\theta$ equals $\sin\theta$ times a polynomial of degree $m-1$ in $\cos\theta$. The determinant is therefore proportional to

$$\prod_i\sin\theta_i\prod_{i<j}(\cos\theta_j-\cos\theta_i),$$

which keeps one sign while the steps stay in order. An eigenfunction without a sign change belongs to the lowest eigenvalue, so the added free energy per length is

$$\frac{(\pi k_BT)^2}{2\beta L^2}\sum_{m=1}^{N}m^2 .$$

Divide by $L$ and let $L\to\infty$ at fixed $\rho=N/L$. The sum tends to $N^3/3$ in leading order, which leaves $(\pi k_BT)^2\rho^3/(6\beta)$ per unit area. With $\rho=|p|/h$,

$$f(p)=\gamma_0+\frac{\beta}{h}|p|+g|p|^3,\qquad g=\frac{(\pi k_BT)^2}{6h^3\beta}.$$

The linear term counts steps. The cubic term is the free energy added because the steps may not touch or cross.

## Problem 3. Which shape has the lowest free energy?

Treat a long ridge ($d=1$) and a round crystallite ($d=2$) together. Hold fixed everything below the cap, including the contact with the substrate and the cap's rim at $x=R$. Find a condition for the equilibrium profile at fixed volume.

**Solution.** Apply $f(p)$ locally. Up to a constant factor, the cap's free energy minus $\lambda$ times its volume is

$$\Phi[z]=\int_0^R\left[f(p)-\lambda z\right]x^{d-1}dx ,$$

where $\lambda>0$ is the Lagrange multiplier for the volume. Define $\sigma(x)=\lambda x/d$, which satisfies $(x^{d-1}\sigma)'=\lambda x^{d-1}$. Suppose that the slope $p(x)$ of a profile $z$ obeys

$$f(q)\ge f(p)+\sigma\,(q-p)\quad\text{for every slope }q .$$

Let $v(x)$ be a competing profile with slope $q=-v'$ and the same rim, $v(R)=z(R)$. Then

$$\Phi[v]-\Phi[z]\ge\int_0^R\left[-\sigma(v-z)'-\lambda(v-z)\right]x^{d-1}dx=0 .$$

The last step is an integration by parts. Its boundary term vanishes at $R$ because the profiles agree there, and at $0$ because $\sigma(0)=0$. For equal volumes the $\lambda$ terms cancel, so $z$ has the lowest surface free energy.

The substrate's adhesion is constant under these variations. It can influence the cap through $\lambda$ and the rim, while the condition on $p(x)$ keeps its form.

## Problem 4. How does the cap leave the facet?

Use the $f(p)$ of Problem 2 to find the facet's edge $x_0$ and the profile beyond it.

**Solution.** Try $p=0$. The condition becomes $\beta|q|/h+g|q|^3\ge\sigma q$ for every $q$, which holds if and only if $\sigma\le\beta/h$. The facet therefore ends at

$$x_0=\frac{d\,\beta}{h\lambda}.$$

Beyond it, $f$ is convex, so the condition is met by the tangent, $f'(p)=\sigma$:

$$\frac{\beta}{h}+3gp^2=\frac{\lambda x}{d}\quad\Rightarrow\quad p=\sqrt{\frac{\lambda(x-x_0)}{3dg}} .$$

The slope starts from zero, so facet and cap join without a kink. Integrating from the facet height $z_0$ gives the Gruber–Mullins–Pokrovsky–Talapov law:

$$z_0-z=\frac23\left(\frac{\lambda}{3dg}\right)^{1/2}(x-x_0)^{3/2}.$$

For a ridge, $d=1$, this reads $x_0=\beta/(h\lambda)$ with prefactor $\frac23(\lambda/3g)^{1/2}$. For a round crystallite, $\lambda$ is replaced by $\lambda/2$.

## Problem 5. What if the steps interact differently?

Let straight, evenly spaced steps that do not wander repel their neighbours with energy $C/l^n$ per unit length, where $l=h/p$ is their spacing and $C,n>0$. Find the exponent. Then let $f$ contain this term and the cubic term together.

**Solution.** There are $p/h$ steps per unit length, so the interaction adds $Gp^{n+1}$ with $G=C/h^{n+1}$. The tangent condition becomes $\beta/h+(n+1)Gp^n=\lambda x/d$, and

$$z_0-z=\frac{n}{n+1}\left(\frac{\lambda}{d(n+1)G}\right)^{1/n}(x-x_0)^{(n+1)/n}.$$

If both terms are present, then

$$3gp^2+(n+1)Gp^n=\frac{\lambda(x-x_0)}{d}.$$

As $p\to0$ the lower power dominates. For $n<2$ the edge exponent is $(n+1)/n$. For $n\ge2$ it is $3/2$: wandering takes over from an interaction that decays faster than $l^{-2}$.

## Problem 6. Reading a step energy from a crystallite on graphite

A round model metal crystallite sits on the basal plane of graphite. It equilibrates at 600 K and is imaged at 297 K; its shape and dimensions are assumed unchanged by the cooling. The facet radius is 200 nm. At a distance $s=$ 20 nm outside the facet edge, the surface lies below the facet by 5.5 times the height of a single-layer step on the surrounding graphite. The metal's step height is assumed to be $h=$ 0.25 nm, and its steps obey the premises of Problem 2. Find $\beta$, $\lambda$ and the profile.

**Solution.** *Height scale.* The compiled lattice constant of AB graphite is $c=$ 6.7076 Å at 297 K (Lebedeva 2016). One AB repeat contains two layers, so a single-layer step, assumed to have the bulk spacing, is $c/2=$ 0.335 nm high. The drop is

$$D=z_0-z=1.84\ \text{nm}.$$

*Step energy.* Eliminate $\lambda$ with $x_0=d\beta/(h\lambda)$ and insert $g$:

$$\frac{\lambda}{3dg}=\frac{\beta}{3ghx_0}=\frac{2(h\beta)^2}{(\pi k_BT)^2x_0}.$$

The geometry factor $d$ has dropped out. The law becomes

$$D=\frac{2\sqrt2}{3}\,\frac{h\beta}{\pi k_BT}\,\frac{s^{3/2}}{x_0^{1/2}}
\quad\Rightarrow\quad
\beta=\frac{3\pi k_BT}{2\sqrt2\,h}\,\frac{D\,x_0^{1/2}}{s^{3/2}} .$$

For this model crystallite, $\beta=$ 0.201 eV/nm. The temperature to insert is the equilibration temperature, since that is where the steps wandered.

*Remaining parameters.* With $d=2$,

- $\lambda=2\beta/(hx_0)=$ 0.00804 eV/nm³
- $g=(\pi k_BT)^2/(6h^3\beta)=$ 1.40 eV/nm²

*Profile.* The formulas of Problem 4 give:

| Distance outside the edge (nm) | Drop below the facet (nm) | Slope $p$ |
|---|---|---|
| 5.0 | 0.231 | 0.0692 |
| 10 | 0.652 | 0.0978 |
| 20 | 1.84 | 0.138 |
| 40 | 5.22 | 0.196 |

All listed slopes are below one quarter.

*Check on the premises.* A second height reading tests the exponent without knowledge of $\beta$, $h$ or $T$. Doubling the distance from the edge multiplies the drop by $2^{3/2}=$ 2.83 under the 3/2 law.